# Reflectance of a Lossless Periodic Multilayer Mirror from Chebyshev Matrix Powers

## What goes wrong with simple addition

Consider a mirror for light of wavelength 13.5 nm, made of 40 thin molybdenum layers separated by a lighter spacer. One layer reflects only about 0.6 % of the power. If the period is chosen so that all reflected waves leave in phase, it is tempting to add 40 equal amplitudes. The power is then $40^2=1600$ times that of one layer, and $1600\times0.0060\approx9.6$. The mirror would return almost ten times the light it receives.

The error is that each layer was given the full incident wave. In truth the wave weakens as it goes down, and reflected light is reflected again on its way out. All these paths can be summed in closed form if the stack is periodic and lossless:

$$
R_N=\frac{C}{C+\dfrac{\sin^2 Kd}{\sin^2 NKd}} .\tag{1}
$$

Here $N$ is the number of periods, $d$ the period and $K$ the Bloch wavenumber. $C=|q|^2$ is the squared modulus of the off-diagonal element $q$ of the matrix for one period. The modulus matters, because $q$ is complex.

## Assumptions and conventions

Each period has a layer of index $n_a$ and thickness $a$, followed by a spacer of index $n_s$ and thickness $b$, so $d=a+b$. Both indices are real and positive, the materials are nonmagnetic, and light arrives at normal incidence from the left. The half-spaces on both sides of the stack have the spacer's index $n_s$. Formula (1) needs the two outer media to be equal, as shown below. Choosing their index as $n_s$ gives the simple form (4) of $C$. For another common outer index, (1) still holds if $q$ is taken in the basis of waves of that medium, so that $C=R_1/(1-R_1)$ with $R_1$ the reflectance of one period placed in it.

The time factor is $e^{-i\omega t}$, so $e^{ik_0nx}$ travels to the right, with $k_0=2\pi/\lambda$ and $\lambda$ the vacuum wavelength. Define

$$
\phi=k_0n_aa,\qquad \beta=k_0n_sb,\qquad \eta=n_a/n_s .
$$

Matrices take quantities at the right end of a section to its left end. This suits the problem, because the field on the exit side is the simpler one: it has no wave coming back.

## The matrix of one layer

In each medium $E''+k_0^2n^2E=0$. At an interface $E$ and $E'$ are continuous, hence so are $E$ and $F=E'/(ik_0)$. Let $A$ and $B$ be the local values of the right- and left-going waves. Then

$$
E=A+B,\qquad F=n(A-B),
$$

and therefore $A=\tfrac12(E+F/n)$, $B=\tfrac12(E-F/n)$.

Going left through the thickness $a$ multiplies $A$ by $e^{-i\phi}$ and $B$ by $e^{i\phi}$. With subscripts $L$ and $R$ for the two faces,

$$
E_L=A_Re^{-i\phi}+B_Re^{i\phi}=\cos\phi\,E_R-\frac{i}{n_a}\sin\phi\,F_R,
$$

$$
F_L=n_a(A_Re^{-i\phi}-B_Re^{i\phi})=-in_a\sin\phi\,E_R+\cos\phi\,F_R .
$$

Now describe the field on both faces by waves in the spacer medium. This is allowed because $E$ and $F$ are continuous. First put a pure right-going wave on the right face: $E_R=1$, $F_R=n_s$. Then

$$
E_L=\cos\phi-\frac{i}{\eta}\sin\phi,\qquad
\frac{F_L}{n_s}=\cos\phi-i\eta\sin\phi .
$$

Half the sum and half the difference give the spacer amplitudes on the left face:

$$
A_L=\cos\phi-\frac i2\left(\eta+\frac1\eta\right)\sin\phi,\qquad
B_L=\frac i2\left(\eta-\frac1\eta\right)\sin\phi .
$$

A pure left-going wave has $E_R=1$, $F_R=-n_s$. The same steps give the complex conjugates in exchanged places:

$$
A_L=-\frac i2\left(\eta-\frac1\eta\right)\sin\phi,\qquad
B_L=\cos\phi+\frac i2\left(\eta+\frac1\eta\right)\sin\phi .
$$

## The matrix of one period

The spacer lies to the right of the layer. Crossing it from right to left multiplies $A$ by $e^{-i\beta}$ and $B$ by $e^{i\beta}$ before the layer matrix acts. The first column is thus multiplied by $e^{-i\beta}$ and the second by $e^{i\beta}$:

$$
M=\begin{pmatrix}p&q\\q^*&p^*\end{pmatrix},
$$

$$
p=e^{-i\beta}\left[\cos\phi-\frac i2\left(\eta+\frac1\eta\right)\sin\phi\right],
\qquad
q=-\frac i2\left(\eta-\frac1\eta\right)\sin\phi\,e^{i\beta}.\tag{2}
$$

The determinant is

$$
|p|^2-|q|^2=\cos^2\phi+\tfrac14\left[\left(\eta+\tfrac1\eta\right)^2-\left(\eta-\tfrac1\eta\right)^2\right]\sin^2\phi=1,\tag{3}
$$

since the square bracket equals 4. Physically, (3) is conservation of energy: the net flux, proportional to $|A|^2-|B|^2$, is the same at both ends of the period. From (2),

$$
C=|q|^2=\tfrac14\left(\eta-\tfrac1\eta\right)^2\sin^2\phi .\tag{4}
$$

The place where the period is cut within the spacer does not matter. Moving a spacer phase $\delta$ from the end of the period to its start changes $M$ to $PMP^{-1}$, with $P=\mathrm{diag}(e^{-i\delta},e^{i\delta})$. This leaves $p$ alone and multiplies $q$ by $e^{-2i\delta}$, so $C$ is unchanged.

## Bloch waves and the power of the matrix

A Bloch wave gains a factor $e^{iKd}$ over one period to the right. Since $M$ acts to the left, its eigenvalue is $e^{-iKd}$. The product of the two eigenvalues is $\det M=1$, so the other is $e^{iKd}$. Their sum is the trace $p+p^*$, hence

$$
\cos Kd=\mathrm{Re}\,p=\cos\phi\cos\beta-\tfrac12\left(\eta+\tfrac1\eta\right)\sin\phi\sin\beta .\tag{5}
$$

Every matrix obeys its own characteristic equation (Cayley–Hamilton), which here reads

$$
M^2=2\cos(Kd)\,M-I .
$$

Any power of $M$ therefore reduces to a combination of $M$ and the unit matrix $I$. The claim is

$$
M^N=U_{N-1}M-U_{N-2}I,\qquad U_m=\frac{\sin[(m+1)Kd]}{\sin Kd}.\tag{6}
$$

The $U_m$ are the Chebyshev polynomials of the second kind in $\cos Kd$. For $N=1$, $U_0=1$ and $U_{-1}=0$, so (6) holds. If it holds for $N$, multiply by $M$ and replace $M^2$:

$$
M^{N+1}=\left[2\cos(Kd)\,U_{N-1}-U_{N-2}\right]M-U_{N-1}I .
$$

The identity $\sin[(N+1)x]+\sin[(N-1)x]=2\cos x\sin Nx$ turns the bracket into $U_N$. This is (6) for $N+1$, and the induction is complete.

## The reflectance

Beyond the stack there is only a transmitted wave, with amplitude $t$ for unit incidence. With $r$ the reflected amplitude,

$$
\begin{pmatrix}1\\r\end{pmatrix}=M^N\begin{pmatrix}t\\0\end{pmatrix},
\qquad r=\frac{(M^N)_{21}}{(M^N)_{11}} .
$$

Write $U=U_{N-1}$. It is a polynomial with real coefficients in the real number $\mathrm{Re}\,p$, so it is real even when $K$ is not. By (6), the off-diagonal elements of $M^N$ are $Uq$ and $Uq^*$, and its diagonal elements are conjugates of each other. Because $\det M^N=1$,

$$
|(M^N)_{11}|^2=1+CU^2 .
$$

The reflectance is therefore

$$
R_N=|r|^2=\frac{CU^2}{1+CU^2},\qquad U=\frac{\sin NKd}{\sin Kd}.\tag{7}
$$

Division of numerator and denominator by $U^2$ gives (1). Form (7) also covers $U=0$. Where $\sin Kd=0$, the quotient of sines must be replaced by its limit, which gives $U^2=N^2$. The transmittance is $|t|^2=1/(1+CU^2)$, and the two add to one.

For $N=1$, $U=1$ and $R_1=C/(1+C)$. So $C=R_1/(1-R_1)$ is the ratio of reflected to transmitted power for a single layer.

## Pass bands, and why the outer media must match

If $|\mathrm{Re}\,p|<1$, $K$ is real and the wave passes through the stack with interference fringes. Since $\sin^2NKd\le1$,

$$
R_N\le\frac{C}{C+\sin^2Kd}.
$$

This bound does not depend on $N$: more periods add fringes but do not raise their envelope.

The reflectance vanishes when $NKd$ is a multiple of $\pi$ while $Kd$ is not. At such a point $U_{N-1}=0$ and $U_{N-2}=-\cos NKd$, so (6) gives $M^N=\cos(NKd)\,I=\pm I$. The stack then acts as if it were absent, apart from a sign.

This shows what a different exit medium does. With exit index $n_o$, the unchanged ratio $F/E=n_o$ appears at the front, and the reflectance is

$$
R=\left(\frac{n_s-n_o}{n_s+n_o}\right)^2 .
$$

For $n_s=1.5$ and $n_o=1$ this is 0.04, whereas (1) gives zero. Formula (1) must not be used unchanged for such a stack.

## Stop bands and their edges

If $|\mathrm{Re}\,p|>1$, no real $K$ satisfies (5). Put $Kd=m\pi+i\kappa d$ with integer $m$ and $\kappa>0$. The Bloch wave then decays as $e^{-\kappa x}$ from period to period, and

$$
U^2=\frac{\sinh^2N\kappa d}{\sinh^2\kappa d}.\tag{8}
$$

To connect $\kappa$ with $C$, use (3) in the form $1+C=(\mathrm{Re}\,p)^2+(\mathrm{Im}\,p)^2$. Since $(\mathrm{Re}\,p)^2=\cosh^2\kappa d=1+\sinh^2\kappa d$,

$$
\sinh^2\kappa d=C-(\mathrm{Im}\,p)^2 .\tag{9}
$$

For given $C$ the decay is fastest where $\mathrm{Im}\,p=0$, which we call the centre of the stop band. There $\sinh^2\kappa d=C$, so $CU^2=\sinh^2N\kappa d$ and

$$
R_N=\frac{\sinh^2N\kappa d}{1+\sinh^2N\kappa d}=\tanh^2N\kappa d .\tag{10}
$$

Two limits follow. When $N\kappa d\ll1$ and $C\ll1$, $\kappa d\approx\sqrt C$ and $R_N\approx N^2C$. This is the simple addition of the opening, now with its condition. When $N\kappa d\gg1$, $1-R_N\approx4e^{-2N\kappa d}$: the leakage falls exponentially.

At a band edge $\sin Kd\to0$ and $U^2\to N^2$, so

$$
R_N=\frac{N^2C}{1+N^2C}.\tag{11}
$$

The approach to full reflection is here algebraic, with $1-R_N\approx1/(N^2C)$ for large $N^2C$.

A special case is the quarter-wave stack, $\phi=\beta=\pi/2$. Then (2) gives $p=-\tfrac12(\eta+1/\eta)$, which is real, so this is a centre. Also $\sqrt C=\tfrac12|\eta-1/\eta|=\sinh|\ln\eta|$, hence $\kappa d=|\ln\eta|$ and

$$
R_N=\left(\frac{\eta^{2N}-1}{\eta^{2N}+1}\right)^2 .
$$

## A mirror for 13.5 nm

Take rough indices 0.92 for molybdenum and 1.00 for the spacer, with $a=2.8$ nm and $N=40$. To this rounding the spacer has the index of vacuum, so a mirror in vacuum satisfies the matching condition. Absorption is left out at first.

The phase in the molybdenum is $\phi=2\pi(0.92)(2.8)/13.5=1.199$. To put 13.5 nm at the centre, set $\mathrm{Im}\,p=0$ in (2):

$$
\tan\beta=-\tfrac12\left(\eta+\tfrac1\eta\right)\tan\phi .
$$

The root between $\pi/2$ and $\pi$ is $\beta=1.9415$, which gives $b=4.17$ nm and $d=6.97$ nm. Next, (4) gives

$$
C=\left[\tfrac12(0.92-1.087)\sin1.199\right]^2=0.00605 .
$$

Hence $\kappa d=\operatorname{arsinh}\sqrt C=0.0777$, $N\kappa d=3.11$ and $R_{40}=\tanh^2 3.11=0.992$. The impossible 9.6 has become a value below one. For $R_N\ge0.99$ one needs $N\ge\operatorname{artanh}(\sqrt{0.99})/0.0777=38.5$, that is, 39 periods.

With thicknesses and indices held fixed, numerical solution of $\mathrm{Re}\,p=-1$ puts the edges at 13.17 and 13.84 nm. The stop band is 0.67 nm wide. By (11), the reflectance at the edges is still 0.91 and 0.90. On the long-wave side it first falls to zero at 13.99 nm, where $Kd=39\pi/40$.

At 14.0 nm, just past this zero, (5) gives $\cos Kd=-0.996625$ and $Kd=3.0594$. Then $U=\sin(40Kd)/\sin Kd=1.77$. With $C=0.00584$ at this wavelength, $CU^2=0.0183$ and $R=0.0183/1.0183=0.018$.

## What absorption changes

Absorption makes the indices complex, and the conjugate structure of $M$ is lost. The reflectance can still be found numerically by adding one interface at a time from the bottom. If $r'$ is the reflection amplitude at the lower face of a layer of index $n$ and thickness $h$, and $f$ the Fresnel amplitude of its upper face, then

$$
r=\frac{f+r'e^{2ik_0nh}}{1+fr'e^{2ik_0nh}} .
$$

Take rough extinction coefficients 0.006 for molybdenum and 0.002 for the spacer, and the same thicknesses. The place where the period is cut now matters, because spacer material on top absorbs. Here and in the next section the stack begins and ends with half a spacer. With molybdenum on top instead, 40 periods would reflect 0.746 rather than 0.736. The reflectance at 13.5 nm is:

| $N$ | lossless | absorbing |
|---|---|---|
| 10 | 0.424 | 0.350 |
| 20 | 0.836 | 0.638 |
| 40 | 0.992 | 0.736 |
| 60 | 0.9996 | 0.740 |

At 40 periods absorption removes 0.256 of the incident power from the reflected beam. More periods hardly help: 400 of them give 0.741. If only the molybdenum absorbs, 40 periods reflect 0.818; if only the spacer absorbs, 0.893. The weaker absorber thus matters too.

A scan in wavelength with fixed indices puts the absorbing peak at 13.61 nm, with height 0.748 and a full width at half height of 0.76 nm. These values depend on the rough indices. Letting $n-1$ scale as $\lambda^2$ narrows the width to 0.72 nm and leaves the height at 0.749. Fixed indices $0.9237+0.0064i$ and $0.999+0.0018i$ give a height of 0.735 and a width of 0.72 nm. The peak is thus not at the lossless centre, which lies at 13.5 nm.

## Other departures, and the real mirror

The same recursion sizes other neglected effects at 13.5 nm, with 40 periods and fixed thicknesses.

- **Graded interfaces.** Let the index follow an error function of standard deviation 0.5 nm at each interface, represented by 120 thin slices per period. The lossless value falls from 0.992 to 0.986, and the absorbing one from 0.736 to 0.710.
- **Outer media.** A substrate of index 0.98 leaves the lossless 0.992 unchanged to three decimals, since little light reaches it. A spacer index of 0.999 gives 0.991, whether the outer index is 1 or 0.999. The small drop thus comes from the changed layers, not from the mismatch with vacuum.
- **Oblique incidence.** At 6° in s polarization, each $n$ is replaced by $\sqrt{n^2-\sin^2\theta}$, where $\theta$ is the angle in vacuum. The lossless value is 0.992 to three decimals, but the absorbing one rises from 0.736 to 0.748. For indices near one, the tilt multiplies the phases by about $\cos6^\circ=0.9945$. This is like using $13.5/0.9945=13.57$ nm at normal incidence, which is closer to the absorbing peak.

These parameters are in the regime of the molybdenum–silicon mirrors used in extreme-ultraviolet lithography, which have periods near 7 nm, some 40 to 50 periods and peak reflectances of very roughly 70 %. Of the effects sized here, absorption matters most: it moves the model from 0.99 to 0.74, and graded interfaces take it to 0.71. Capping layers, thickness errors, unequal interfaces and the change of index with wavelength are still left out, so 0.71 is not a prediction for a particular mirror. For this example, (1) places the stop band and the first minima on its long-wave side, while absorption lowers the peak, shifts it and keeps those minima above zero.

Numerical values quoted here were computed with a short program.
